# Onset of longitudinal buoyancy rolls in plane Poiseuille flow heated from below

## 1. Premises and base state

A gas layer of uniform composition fills the gap $-h/2<z^*<h/2$ between two horizontal plates. The $x$ axis points along the stream, the $y$ axis across it, and the $z$ axis upwards. The premises are:

1. The layer is unbounded in $x$ and $y$, so every spanwise wavelength is admitted.
2. The Boussinesq equations hold. The kinematic viscosity $\nu$, thermal diffusivity $\alpha$ and expansion coefficient $\beta$ are constants, and the density departs from $\rho_0$ only in the weight, where $\rho=\rho_0[1-\beta(T-T_m)]$. Viscous heating is omitted.
3. Both plates are at rest and isothermal. The lower one is at $T_m+\Delta T/2$ and the upper one at $T_m-\Delta T/2$, with $\Delta T>0$.
4. Disturbances are infinitesimal and independent of $x$, and they add no streamwise pressure gradient.

With $z=z^*/h$ and mean speed $\bar U$, the steady base state is

$$U=\bar U F(z),\qquad F=6\left(\tfrac14-z^2\right),\qquad T=T_m-\Delta T\,z .$$

The profile $F$ has mean 1. Its constant viscous force balances a constant streamwise pressure gradient. The temperature is linear, hence satisfies the conduction equation, and its weight is balanced by a pressure that depends on $z$ alone.

## 2. Decoupling from the base flow

Lengths are measured in $h$, times in $h^2/\alpha$, velocities in $\alpha/h$, temperatures in $\Delta T$ and pressures in $\rho_0\nu\alpha/h^2$. The parameters are

$$\mathrm{Ra}=\frac{g\beta\,\Delta T\,h^3}{\nu\alpha},\qquad \mathrm{Pr}=\frac{\nu}{\alpha},\qquad \mathrm{Re}=\frac{\bar U h}{\nu}.$$

Let $(u,v,w)$, $\theta$ and $p$ be the disturbances of velocity, temperature and pressure. In the linearised equations the base flow enters through advection, $U\partial_x$, and through the term $wU'$ in the streamwise momentum balance. For $x$-independent disturbances the first vanishes. With $\nabla^2=\partial_y^2+\partial_z^2$ there remain

$$\mathrm{Pr}^{-1}v_t=-p_y+\nabla^2v,\qquad \mathrm{Pr}^{-1}w_t=-p_z+\nabla^2w+\mathrm{Ra}\,\theta,$$

$$\theta_t=\nabla^2\theta+w,\qquad v_y+w_z=0,$$

and

$$\mathrm{Pr}^{-1}u_t=\nabla^2u-\mathrm{Re}\,F'(z)\,w .$$

The first four equations form a closed system for $(v,w,\theta,p)$ that contains neither $F$ nor $\mathrm{Re}$. It is the system of a layer at rest. The last equation gives $u$ as a response to $w$.

If $v=w=\theta=0$, the last equation describes free decay. For $u\propto e^{\sigma t}$, multiplication by $\bar u$ and integration give $\sigma\langle|u|^2\rangle=-\mathrm{Pr}\langle|\nabla u|^2\rangle<0$. Here $\langle\cdot\rangle$ is the integral over the gap and one spanwise period, and a bar on a disturbance denotes its complex conjugate. Instability can therefore come only from the closed system, and its threshold is independent of $\mathrm{Re}$.

## 3. Growth rates are real

Let $(v,w,\theta,p)\propto e^{\sigma t}$. Multiply the momentum equations by $\bar v$ and $\bar w$, add, and integrate. The pressure drops out because the velocity is divergence-free and vanishes at the plates. Treating the heat equation likewise gives

$$\frac{\sigma}{\mathrm{Pr}}\langle|v|^2+|w|^2\rangle=-\langle|\nabla v|^2+|\nabla w|^2\rangle+\mathrm{Ra}\langle\bar w\theta\rangle,$$

$$\sigma\langle|\theta|^2\rangle=-\langle|\nabla\theta|^2\rangle+\langle\bar\theta w\rangle .$$

Multiply the second line by $\mathrm{Ra}>0$, add, and set $\varphi=\sqrt{\mathrm{Ra}}\,\theta$:

$$\sigma=\frac{2\sqrt{\mathrm{Ra}}\;\mathrm{Re}\langle\bar w\varphi\rangle_{\!*}-\mathcal D}{\mathrm{Pr}^{-1}\langle|v|^2+|w|^2\rangle+\langle|\varphi|^2\rangle},\qquad
\mathcal D=\langle|\nabla v|^2+|\nabla w|^2+|\nabla\varphi|^2\rangle .$$

Here $\mathrm{Re}\langle\bar w\varphi\rangle_{\!*}$ denotes the real part of $\langle\bar w\varphi\rangle$, not the Reynolds number. Numerator and denominator are real, so $\sigma$ is real and the threshold is at $\sigma=0$.

In the variables $(v,w,\varphi)$ the problem is self-adjoint with a discrete spectrum at fixed spanwise wavenumber. By the Rayleigh–Ritz principle the largest growth rate is the maximum of the quotient over divergence-free fields that obey the wall conditions. This maximum is positive if and only if $\sqrt{\mathrm{Ra}}$ exceeds the minimum of $\mathcal D$ divided by twice the real part of $\langle\bar w\varphi\rangle$, taken over fields for which that real part is positive. The conditions for that minimum are the equations with $\sigma=0$. Hence, at each wavenumber, instability begins at the smallest $\mathrm{Ra}$ that permits a neutral solution.

## 4. The neutral problem

Set $\sigma=0$, $w=W(z)e^{iay}$ and $\theta=\Theta(z)e^{iay}$, with $a>0$ the wavenumber in units of $1/h$. For $a=0$, continuity and the wall condition give $W=0$, so there is no convection.

Subtracting $\partial_y$ of the $w$ equation from $\partial_z$ of the $v$ equation removes the pressure:

$$\nabla^2(v_z-w_y)-\mathrm{Ra}\,\theta_y=0 .$$

Differentiate with respect to $y$ and use $v_y=-w_z$. The result is $\nabla^2\nabla^2w=-\mathrm{Ra}\,\theta_{yy}$. With $D=d/dz$,

$$(D^2-a^2)^2W=a^2\mathrm{Ra}\,\Theta,\qquad (D^2-a^2)\Theta=-W .$$

At $z=\pm\frac12$, impermeability gives $W=0$, no slip with continuity gives $DW=0$, and fixed wall temperature gives $\Theta=0$. The equations and conditions are symmetric under $z\to-z$, so solutions can be chosen even or odd.

### Even solutions

Let $k_n=n\pi$ with $n=1,3,5,\dots$, and define

$$A_n=k_n^2+a^2,\qquad s_n=\sin(k_n/2)=\pm1,\qquad f_n=2\int_{-1/2}^{1/2}f(z)\cos k_nz\,dz .$$

The functions $\cos k_nz$ are complete for even functions on the gap. Two integrations by parts give, for even $f$,

$$\big[(D^2-a^2)f\big]_n=-A_nf_n+4k_ns_nf(\tfrac12).$$

Since $\Theta(\frac12)=0$, the heat equation gives $\Theta_n=W_n/A_n$. Next put $G=(D^2-a^2)W$. Since $W(\frac12)=0$, its coefficients are $G_n=-A_nW_n$, but its wall value $G(\frac12)$ need not vanish. Applying the same rule to $G$ yields

$$A_n^2W_n+4k_ns_nG(\tfrac12)=a^2\mathrm{Ra}\,\frac{W_n}{A_n}.$$

If $G(\frac12)=0$, a nonzero $W_n$ requires $A_n^3=a^2\mathrm{Ra}$. This can hold for one $n$ at most, because $A_n$ increases with $n$. Then $W\propto\cos k_nz$, whose slope at the wall is not zero, contrary to $DW=0$. Thus $G(\frac12)\ne0$, no $A_n^3$ equals $a^2\mathrm{Ra}$, and

$$W_n=-\frac{4s_nk_nA_n\,G(\frac12)}{A_n^3-a^2\mathrm{Ra}} .$$

These coefficients fall as $n^{-3}$, so the cosine series may be differentiated once term by term. The remaining condition $DW(\frac12)=-\sum k_ns_nW_n=0$ becomes

$$\mathcal S(a,\mathrm{Ra})\equiv\sum_{n=1,3,5,\dots}\frac{k_n^2A_n}{A_n^3-a^2\mathrm{Ra}}=0 .$$

Each term increases with $\mathrm{Ra}$ between its poles. For $\mathrm{Ra}<A_1^3/a^2$ every term is positive and there is no root. Between the first two poles $\mathcal S$ rises from $-\infty$ to $+\infty$ and has one root. The lowest even neutral value $\mathrm{Ra}(a)$ therefore obeys

$$\frac{(\pi^2+a^2)^3}{a^2}<\mathrm{Ra}(a)<\frac{(9\pi^2+a^2)^3}{a^2}.$$

### Odd solutions

The same steps with $\sin(2m\pi z)$, $m=1,2,\dots$, replace $k_n$ by $2m\pi$ in the condition. The first pole then gives

$$\mathrm{Ra}_{\rm odd}(a)>\frac{(4\pi^2+a^2)^3}{a^2}\ge108\pi^4 .$$

The last bound is reached at $a^2=2\pi^2$, where the derivative of the middle expression with respect to $a^2$ vanishes. Its value is 1.052 × 10⁴, which exceeds the even threshold found below.

## 5. Evaluation of the threshold

The terms of $\mathcal S$ decrease as $n^{-2}$. A faster form follows from

$$\frac{k_n^2A_n}{A_n^3-a^2\mathrm{Ra}}=\frac{k_n^2}{A_n^2}+\frac{a^2\mathrm{Ra}\,k_n^2}{A_n^2(A_n^3-a^2\mathrm{Ra})} .$$

The partial-fraction series of the hyperbolic tangent gives

$$\tau(a)\equiv\sum_n\frac1{A_n}=\frac{\tanh(a/2)}{4a}.$$

Because $k_n^2=A_n-a^2$ and $d(1/A_n)/da=-2a/A_n^2$,

$$\sum_n\frac{k_n^2}{A_n^2}=\tau+\frac a2\frac{d\tau}{da}=\frac{a+\sinh a}{8a(1+\cosh a)} .$$

Hence

$$\mathcal S=\frac{a+\sinh a}{8a(1+\cosh a)}+a^2\mathrm{Ra}\sum_{n=1,3,5,\dots}\frac{k_n^2}{A_n^2(A_n^3-a^2\mathrm{Ra})} .$$

The terms of the remaining sum decrease as $n^{-8}$, and its first 12 terms are kept.

Along the neutral curve, $d\mathrm{Ra}/da=-(\partial\mathcal S/\partial a)/(\partial\mathcal S/\partial\mathrm{Ra})$. The denominator is positive, so a stationary point satisfies

$$\mathcal S=0,\qquad \frac{\partial\mathcal S}{\partial a}=0 .$$

Start from $a=3$. Solve the first equation for $\mathrm{Ra}$ and the second for $a$ in turn, twice, and finish with the first. The result is

- critical wavenumber $a_c$: 3.116;
- critical Rayleigh number $\mathrm{Ra}_c$: 1708;
- critical wavelength $\lambda_c/h=2\pi/a_c$: 2.016.

The lower bound on $\mathrm{Ra}(a)$ exceeds this $\mathrm{Ra}_c$ for $a$ below 0.830 and above 5.02, so no lower threshold lies there. Inside that interval the curve is sampled: at $a=1,2,3,4,5$ the neutral values are 5854, 2177, 1711, 1879 and 2439. All exceed $\mathrm{Ra}_c$, and on the basis of these samples the stationary point is identified as the minimum.

Longitudinal rolls thus set in at

$$\frac{g\beta\,\Delta T\,h^3}{\nu\alpha}=\mathrm{Ra}_c,\qquad \lambda_c=\frac{2\pi h}{a_c}\approx2h .$$

One wavelength contains two counter-rotating rolls, each about $h$ wide. Neither $\mathrm{Ra}_c$ nor $\lambda_c$ depends on $\mathrm{Re}$ or $\mathrm{Pr}$.

The Reynolds number appears in the streamwise part of the neutral disturbance. With $u=\hat u(z)e^{iay}$ and $F'=-12z$,

$$(D^2-a^2)\hat u=-12\,\mathrm{Re}\,z\,W,\qquad \hat u(\pm\tfrac12)=0 .$$

The operator on the left has negative eigenvalues under these wall conditions, so $\hat u$ exists and is unique. It is proportional to $\mathrm{Re}$ at fixed $W$.

## 6. Scaling for an ideal gas

Let $\eta$ be the dynamic viscosity, $\kappa$ the thermal conductivity and $c_p$ the heat capacity per unit mass. Then $\nu=\eta/\rho_0$, $\alpha=\kappa/(\rho_0c_p)$ and $\mathrm{Pr}=\eta c_p/\kappa$. An ideal gas of mean molecular mass $m$ at pressure $P$ has

$$\rho_0=\frac{Pm}{k_BT_m},\qquad \beta=\frac1{T_m},$$

the second relation following from $\rho\propto1/T$ at fixed pressure. Therefore

$$\mathrm{Ra}=\frac{g\,\Delta T\,h^3\,\mathrm{Pr}}{T_m\,\eta^2}\left(\frac{Pm}{k_BT_m}\right)^2 .$$

With molar mass $M=N_Am$, this gives $\mathrm{Ra}\propto P^2M^2h^3$ at fixed temperatures, dynamic viscosity and Prandtl number.

The condition on $\mathrm{Pr}$ matters. If $\eta$, $\kappa$ and the molar heat capacity $C_p=Mc_p$ are fixed instead, then $\mathrm{Pr}\propto1/M$ and $\mathrm{Ra}\propto P^2Mh^3$.

## 7. Illustration: H₂–N₂ carrier gas above a GaN growth surface

Consider a model channel with a lower plate at 1320 K, an upper plate at 1200 K, a gap of 50 mm and a pressure of 100 kPa. The gravitational acceleration is 9.81 m/s². The carrier gas is a uniform H₂–N₂ mixture with molecular masses 2.016 amu and 28.014 amu. For all compositions, the dynamic viscosity is assumed to be 4 × 10⁻⁵ Pa s and the Prandtl number is assumed to be 0.7.

The mean temperature is 1260 K and the difference is 120 K. The formula of Section 6 gives a Rayleigh number of 18.9 for pure H₂ and 3650 for pure N₂. The first lies below $\mathrm{Ra}_c$ and the second above it, so the threshold is crossed at an intermediate composition.

For an N₂ mole fraction $X$, the mean mass is $m=(1-X)m_{\mathrm{H_2}}+Xm_{\mathrm{N_2}}$. Since $\mathrm{Ra}\propto m^2$ here, the threshold is reached at

$$m_c=m_{\mathrm{N_2}}\sqrt{\frac{\mathrm{Ra}_c}{\mathrm{Ra}_{\mathrm{N_2}}}},\qquad X_c=\frac{m_c-m_{\mathrm{H_2}}}{m_{\mathrm{N_2}}-m_{\mathrm{H_2}}} .$$

The critical mean mass is 19.2 amu and the critical N₂ mole fraction is 0.659. In this model, longitudinal rolls set in when the N₂ fraction is raised above that value, at every flow speed for which the premises hold. Their spanwise wavelength at onset is 101 mm.